# The one-monolayer pressure of a BET isotherm as a fit check: test program

```python
"""BET adsorption: the amount equals one monolayer at x = 1/(1+sqrt(C)).

x  : pressure divided by saturation pressure
C  : desorption rate of upper layers divided by that of the first layer
vm : monolayer capacity; v : adsorbed amount (molecules per nm^3 of film)
The formula is tested against the steady state of a rate equation for
stack heights, then used to check fits to a model low-k film isotherm.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar


def bet(x, C):
    """Closed BET isotherm, in monolayers."""
    return C * x / ((1 - x) * (1 - x + C * x))


def monolayer_pressure(C):
    return 1 / (1 + np.sqrt(C))


def stack_populations(x, C, highest=120):
    """Steady state of adsorption and desorption on one site."""
    G = np.zeros((highest + 1, highest + 1))
    for h in range(highest):
        down = 1 / C if h == 0 else 1.0
        G[h + 1, h] += x
        G[h, h] -= x
        G[h, h + 1] += down
        G[h + 1, h + 1] -= down
    G[-1, :] = 1.0                      # normalization replaces one row
    rhs = np.zeros(highest + 1)
    rhs[-1] = 1.0
    return np.linalg.solve(G, rhs)


def kinetic_amount(x, C):
    P = stack_populations(x, C)
    return np.arange(len(P)) @ P


def fit_bet(x, v):
    """Straight-line BET fit: capacity, C and squared correlation."""
    y = x / (v * (1 - x))
    slope, intercept = np.polyfit(x, y, 1)
    r2 = np.corrcoef(x, y)[0, 1] ** 2
    return 1 / (slope + intercept), 1 + slope / intercept, r2


# --- Tests against the rate equation ---
for C in (0.25, 1.0, 9.0, 100.0, 400.0):
    for x in (0.03, 0.2, 0.5):
        assert abs(kinetic_amount(x, C) - bet(x, C)) < 1e-9
    crossing = brentq(lambda x: kinetic_amount(x, C) - 1, 1e-4, 0.9,
                      xtol=1e-13)
    assert abs(crossing - monolayer_pressure(C)) < 1e-9
    P = stack_populations(crossing, C)
    assert abs(P[0] - crossing) < 1e-9          # bare fraction
    upper = kinetic_amount(crossing, C) - (1 - P[0])
    assert abs(upper - crossing) < 1e-9         # amount above first layer
    h = 1e-4
    log_slope = (np.log(kinetic_amount(crossing * np.exp(h), C))
                 - np.log(kinetic_amount(crossing * np.exp(-h), C))) / (2 * h)
    assert abs(log_slope - 2 / np.sqrt(C)) < 1e-5
    grid = np.linspace(0.001, 0.99, 2000)
    sign_changes = np.count_nonzero(np.diff(np.sign(bet(grid, C) - 1)))
    assert sign_changes == 1                    # only one crossing

# --- Symbolic tests: both roots, and v(1-x) rises for true BET data ---
xs, s = sp.symbols("x s", positive=True)
bet_symbolic = s**2 * xs / ((1 - xs) * (1 - xs + s**2 * xs))
for root in (1 / (1 + s), 1 / (1 - s)):
    assert sp.simplify(bet_symbolic.subs(xs, root) - 1) == 0
rise = sp.diff(sp.cancel(bet_symbolic * (1 - xs)), xs)
assert sp.simplify(rise - s**2 / (1 - xs + s**2 * xs)**2) == 0

# --- The linear fit recovers known parameters from rate-equation data ---
x_test = np.linspace(0.05, 0.30, 6)
v_test = np.array([2.5 * kinetic_amount(x, 80.0) for x in x_test])
vm_test, C_test, _ = fit_bet(x_test, v_test)
assert abs(vm_test - 2.5) < 1e-7 and abs(C_test - 80) < 1e-4

# --- Model film: rough typical values for a porous organosilicate ---
T = 77.4                    # K, near the boiling point of nitrogen
C_true = 100.0
porosity = 0.30             # cylindrical pores, micropores not counted
diameter = 3.0              # nm
site_area = 0.162           # nm^2 per nitrogen molecule
molar_volume = 34.7         # cm^3/mol, liquid nitrogen
surface_tension = 8.9e-3    # J/m^2, liquid nitrogen
micropore_share = 0.30      # micropore amount / wall monolayer
tolerance = 0.20            # customary limit on the pressure mismatch

kT = const.k * T / const.e
molecule_volume = molar_volume * 1e21 / const.N_A
layer = molecule_volume / site_area
wall_area = 4 * porosity / diameter
vm_true = wall_area / site_area
p0_torr = const.atm / const.torr
x_true = monolayer_pressure(C_true)


def film(x):
    return vm_true * (bet(x, C_true) + micropore_share)


def check_fit(isotherm, low, high):
    x = np.linspace(low, high, 6)
    vm, C, r2 = fit_bet(x, isotherm(x))
    assert C > 0
    predicted = monolayer_pressure(C)
    read = brentq(lambda z: isotherm(z) - vm, 0.005, 0.5)
    return dict(vm=vm, C=C, r2=r2, predicted=predicted, read=read,
                mismatch=read / predicted - 1,
                amount_gap=isotherm(predicted) / vm - 1,
                area_error=vm / vm_true - 1)


wide = check_fit(film, 0.05, 0.30)
narrow = check_fit(film, 0.05, 0.15)
peak = minimize_scalar(lambda x: -film(x) * (1 - x),
                       bounds=(0.01, 0.5), method="bounded").x
assert 0.15 < peak < 0.30
assert abs(wide["mismatch"]) > tolerance
assert wide["predicted"] < 0.05                 # outside the fitted window
assert abs(narrow["mismatch"]) < tolerance
assert 0.05 < narrow["predicted"] < 0.15
assert 0.05 < narrow["read"] < 0.15
assert narrow["area_error"] > wide["area_error"] > 0.1

# --- Neglected effects, without micropores ---
radius = diameter / 2
layers = int(radius / layer)
centres = radius - (np.arange(layers) + 0.5) * layer
content = np.cumsum(centres / centres[0])       # amount held by a stack


def curved(x):
    """Few layers, each smaller than the one below it in a cylinder."""
    x = np.asarray(x, dtype=float)
    weights = C_true * x[..., None] ** np.arange(1, layers + 1)
    return vm_true * (weights @ content) / (1 + weights.sum(axis=-1))


def spread(x):
    """Half the sites bind stronger by kT, half weaker by kT."""
    return vm_true * (bet(x, C_true * np.e) + bet(x, C_true / np.e)) / 2


x_curved = brentq(lambda x: curved(x) - vm_true, 0.005, 0.6)
x_spread = brentq(lambda x: spread(x) - vm_true, 0.005, 0.6)
fit_curved = check_fit(curved, 0.05, 0.15)
fit_spread = check_fit(spread, 0.05, 0.15)
kelvin_length = (2 * surface_tension * molar_volume * 1e-6
                 / (const.R * T) * 1e9)
kelvin = [np.exp(-kelvin_length / (radius - n * layer)) for n in (1, 2)]
assert min(kelvin) > 0.15

# --- Output ---
print(f"Temperature: {T:.1f} K; kT: {kT:.5f} eV")
print(f"Model C: {C_true:.0f}; kT ln C: {kT*np.log(C_true):.4f} eV")
print(f"Porosity without micropores: {porosity:.2f}")
print(f"Pore diameter: {diameter:.1f} nm")
print(f"Area per molecule: {site_area:.3f} nm^2")
print(f"Liquid molar volume: {molar_volume:.1f} cm^3/mol")
print(f"Surface tension: {surface_tension*1e3:.1f} mN/m")
print(f"Volume per molecule: {molecule_volume:.4f} nm^3")
print(f"Layer thickness: {layer:.3f} nm")
print(f"True wall area per film volume: {wall_area:.3f} nm^-1"
      f" = {wall_area*1e3:.0f} m^2/cm^3")
print(f"True wall monolayer: {vm_true:.3f} molecules/nm^3")
print(f"Micropore amount: {micropore_share*vm_true:.3f} molecules/nm^3")
print(f"Saturation pressure: {p0_torr:.0f} Torr")
print(f"One-monolayer x for model C: {x_true:.4f}"
      f" = {x_true*p0_torr:.1f} Torr")
print(f"Log slope there, 2/sqrt(C): {2/np.sqrt(C_true):.3f}")
print(f"Amount change for +20% pressure there:"
      f" {100*(bet(1.2*x_true, C_true)-1):.2f} %")
print("Film isotherm, x : v in molecules/nm^3 : x/[v(1-x)] in nm^3")
for x in np.linspace(0.05, 0.30, 6):
    print(f"  {x:.2f} : {film(x):.4f} : {x/(film(x)*(1-x)):.5f}")
print(f"Maximum of v(1-x) at x: {peak:.4f}")
for name, f in (("Wide 0.05-0.30", wide), ("Narrow 0.05-0.15", narrow)):
    print(f"{name}: six equally spaced points")
    print(f"  fitted vm: {f['vm']:.4f} molecules/nm^3")
    print(f"  fitted C: {f['C']:.1f}; r^2: {f['r2']:.6f}")
    print(f"  x from 1/(1+sqrt(C)): {f['predicted']:.4f}")
    print(f"  x read where v = vm: {f['read']:.4f}")
    print(f"  pressure mismatch: {100*f['mismatch']:+.1f} %")
    print(f"  amount gap at predicted x: {100*f['amount_gap']:+.2f} %")
    print(f"  apparent area: {f['vm']*site_area*1e3:.0f} m^2/cm^3")
    print(f"  error of wall area: {100*f['area_error']:+.1f} %")
print(f"Layers that fit in the pore radius: {layers}")
for name, x, f in (("Curved wall, few layers", x_curved, fit_curved),
                   ("Energy spread +-kT", x_spread, fit_spread)):
    print(f"{name}: true one-monolayer x {x:.4f},"
          f" shift {100*(x/x_true-1):+.1f} %")
    print(f"  narrow fit: vm error {100*f['area_error']:+.1f} %,"
          f" mismatch {100*f['mismatch']:+.1f} %")
print(f"Kelvin estimate of x, hemispherical meniscus, 1 layer assumed: {kelvin[0]:.2f}")
print(f"Kelvin estimate of x, hemispherical meniscus, 2 layers assumed: {kelvin[1]:.2f}")
print("all assertions hold")
```

Running it gives:

```
Temperature: 77.4 K; kT: 0.00667 eV
Model C: 100; kT ln C: 0.0307 eV
Porosity without micropores: 0.30
Pore diameter: 3.0 nm
Area per molecule: 0.162 nm^2
Liquid molar volume: 34.7 cm^3/mol
Surface tension: 8.9 mN/m
Volume per molecule: 0.0576 nm^3
Layer thickness: 0.356 nm
True wall area per film volume: 0.400 nm^-1 = 400 m^2/cm^3
True wall monolayer: 2.469 molecules/nm^3
Micropore amount: 0.741 molecules/nm^3
Saturation pressure: 760 Torr
One-monolayer x for model C: 0.0909 = 69.1 Torr
Log slope there, 2/sqrt(C): 0.200
Amount change for +20% pressure there: 3.77 %
Film isotherm, x : v in molecules/nm^3 : x/[v(1-x)] in nm^3
  0.05 : 2.9249 : 0.01799
  0.10 : 3.2577 : 0.03411
  0.15 : 3.4898 : 0.05057
  0.20 : 3.7085 : 0.06741
  0.25 : 3.9370 : 0.08467
  0.30 : 4.1876 : 0.10234
Maximum of v(1-x) at x: 0.1743
Wide 0.05-0.30: six equally spaced points
  fitted vm: 2.9605 molecules/nm^3
  fitted C: 690.5; r^2: 0.999711
  x from 1/(1+sqrt(C)): 0.0367
  x read where v = vm: 0.0539
  pressure mismatch: +46.9 %
  amount gap at predicted x: -6.42 %
  apparent area: 480 m^2/cm^3
  error of wall area: +19.9 %
Narrow 0.05-0.15: six equally spaced points
  fitted vm: 3.0553 molecules/nm^3
  fitted C: 202.0; r^2: 0.999961
  x from 1/(1+sqrt(C)): 0.0657
  x read where v = vm: 0.0658
  pressure mismatch: +0.1 %
  amount gap at predicted x: -0.02 %
  apparent area: 495 m^2/cm^3
  error of wall area: +23.7 %
Layers that fit in the pore radius: 4
Curved wall, few layers: true one-monolayer x 0.1069, shift +17.6 %
  narrow fit: vm error -6.3 %, mismatch -1.2 %
Energy spread +-kT: true one-monolayer x 0.1072, shift +17.9 %
  narrow fit: vm error -1.0 %, mismatch +0.5 %
Kelvin estimate of x, hemispherical meniscus, 1 layer assumed: 0.43
Kelvin estimate of x, hemispherical meniscus, 2 layers assumed: 0.30
all assertions hold
```
